# What Zone-Centre Symmetry Forbids for Optical Phonons in Silicon's Valleys: verification in Python

```python
# Result under test: in a diamond crystal the q -> 0 optical phonon has no
# zeroth-order short-range (frozen-phonon) intravalley coupling for a valley
# on the [001] (Delta) axis,
# while an L valley couples to the displacement along its own axis.
# Symbols: u = relative displacement of sublattices B and A (nm), atoms at
# +-(tau + u/2), tau = a(1,1,1)/8; wavevectors k, G in units b = 2 pi/a;
# kappa = wavevector from the valley minimum (1/nm); energies in eV.
# Model: local pseudopotential with round parameters, rigid ions, no spin.
# Not included: the macroscopic field of dynamical quadrupoles, which adds a
# coupling that depends on the direction of q and stays finite as q -> 0.
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from scipy.special import expit

a = 0.54
b = 2 * np.pi / a
kin = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
strength, node, edge = 0.7, 7.2, 10.6
phonon_energy = 0.060
X, Y, Z = np.eye(3)
ZERO = np.zeros(3)
CB = 4                                    # index of lowest conduction band


def form_factor(x):
    """Pseudopotential in eV as a function of x = (Q/b)^2."""
    return strength * (x - node) * expit(edge - x)


# Reciprocal vectors of the fcc lattice: all even or all odd integers.
G = np.array([g for g in itertools.product(range(-5, 6), repeat=3)
              if len({n % 2 for n in g}) == 1
              and sum(n * n for n in g) <= 24], float)
dG = G[:, None, :] - G[None, :, :]
v_static = form_factor((dG**2).sum(-1))
phase_static = np.pi / 4 * dG.sum(-1)


def hamiltonian(k, u=ZERO):
    h = v_static * np.cos(phase_static + b * (dG @ u) / 2)
    h[np.diag_indices(len(G))] += kin * b**2 * ((G + k)**2).sum(1)
    return h


def energy(k, u=ZERO, band=CB):
    return eigh(hamiltonian(k, u), eigvals_only=True,
                subset_by_index=[band, band])[0]


def state(k, band=CB):
    return eigh(hamiltonian(k), subset_by_index=[band, band])[1][:, 0]


def element(k1, k2, q, uA, uB, band1=CB, band2=CB):
    """<k2|dV|k1> for atoms displaced by u_s exp(i q.R_s), in eV/nm."""
    Q = k2 - k1 + dG
    v = form_factor((Q**2).sum(-1))
    dV = np.zeros(v.shape, complex)
    for sign, u in ((-1, uA), (1, uB)):
        phase = sign * np.pi / 4 * (q - Q).sum(-1)
        dV += 0.5 * v * (-1j * b * (Q @ u)) * np.exp(1j * phase)
    return state(k2, band2) @ dV @ state(k1, band1)


def optical(k1, k2, u, **bands):
    return element(k1, k2, k2 - k1, -u / 2, u / 2, **bands)


hu = 5e-4                                 # displacement step, nm


def slope(k, u):
    return (energy(k, hu * u) - energy(k, -hu * u)) / (2 * hu)


# Symmetry count from explicit cubic operations.
operations = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        # A negative product of signs means that A and B are exchanged.
        operations.append((np.diag(signs) @ np.eye(3)[list(perm)],
                           np.prod(signs)))


def little_group(axis):
    return [(g, s) for g, s in operations if np.allclose(g @ axis, axis)]


diag111 = np.ones(3) / np.sqrt(3)
P_delta = np.mean([s * g for g, s in little_group(Z)], axis=0)
P_L = np.mean([s * g for g, s in little_group(diag111)], axis=0)
P_linear = np.mean([np.kron(g, s * g) for g, s in little_group(Z)], axis=0)
pattern = np.outer(X, Y) + np.outer(Y, X)
assert np.allclose(P_delta, 0)
assert np.allclose(P_L, np.outer(diag111, diag111))
assert np.allclose(P_linear, np.outer(pattern.ravel(), pattern.ravel()) / 2)

# Valley positions and transverse mass in the model crystal.
zeta = minimize_scalar(lambda s: energy(s * Z), bounds=(0.5, 0.99),
                       method="bounded", options={"xatol": 1e-9}).x
K = zeta * Z
L = np.ones(3) / 2
E_delta, E_L, E_gamma = energy(K), energy(L), energy(ZERO)
E_valence = energy(ZERO, band=3)
hk = 0.05                                 # wavevector step, 1/nm
curvature = (energy(K + hk / b * X) + energy(K - hk / b * X)
             - 2 * E_delta) / hk**2
m_t = 2 * kin / curvature
assert 0.55 < zeta < 0.98 and m_t > 0
assert E_valence < E_delta < min(E_L, E_gamma)

# Frozen phonon: zero along the Delta axis, one component at L.
delta_slopes = np.array([[slope(s * Z, e) for e in (X, Y, Z)]
                         for s in (0.3, 0.6, zeta)])
assert np.abs(delta_slopes).max() < 1e-6
D_L = slope(L, diag111)
perp = slope(L, (X - Y) / np.sqrt(2))
assert abs(D_L) > 1 and abs(perp) < 1e-6
assert abs(abs(optical(L, L, diag111)) / abs(D_L) - 1) < 1e-3

# Pattern over the four L valleys for one general displacement direction.
u_test = np.array([1.0, 2.0, -2.0]) / 3
valleys = np.array([[1, 1, 1], [-1, 1, 1], [1, -1, 1], [1, 1, -1]], float)
shifts, predicted = [], []
for axis in valleys:
    n = axis / np.sqrt(3)
    shifts.append(slope(axis / 2, u_test))
    predicted.append(np.sqrt(3) * D_L * (u_test[0] * n[1] * n[2]
                     + u_test[1] * n[2] * n[0] + u_test[2] * n[0] * n[1]))
assert np.allclose(shifts, predicted, atol=2e-3 * abs(D_L))
polarization_sums = [sum(slope(axis / 2, e)**2 for e in (X, Y, Z))
                     for axis in valleys]
assert np.allclose(polarization_sums, D_L**2, rtol=2e-3)

# Coupling linear in kappa: mixed derivatives of the band energy.
mixed = np.array([[(slope(K + hk / b * e, f) - slope(K - hk / b * e, f))
                   / (2 * hk) for f in (X, Y, Z)] for e in (X, Y, Z)])
Xi = mixed[0, 1]
assert abs(Xi) > 0.1
assert np.allclose(mixed, Xi * pattern, atol=1e-5)

# Finite-q scattering: the mean wavevector controls the element.
small = 0.05
for k1, k2 in ((0, small), (small, 2 * small), (-small, 3 * small)):
    found = abs(optical(K + k1 / b * X, K + k2 / b * X, Y))
    assert abs(found / abs(Xi * (k1 + k2) / 2) - 1) < 0.01
back = abs(optical(K - small / b * X, K + small / b * X, Y))
assert back < 1e-6 * abs(Xi) * small
L_small_q = abs(optical(L, L + small / b * X, diag111))
assert abs(L_small_q / abs(D_L) - 1) < 0.01
rigid = max(abs(element(K, K, ZERO, e, e)) for e in (X, Y, Z))
assert rigid < 1e-7

# Interband coupling at the same k, and the intervalley g process.
interband = abs(optical(K, K, Z, band2=CB + 1))
gap_next = energy(K, band=CB + 1) - E_delta
assert interband > 1
q_g = 2 * K - 2 * Z
g_LO = abs(element(-K, K, q_g, -Z / 2, Z / 2))
g_LA = abs(element(-K, K, q_g, Z / 2, Z / 2))
assert g_LO > 1 and g_LA < 1e-6 * g_LO

# Size of the first-order process after absorption at the valley bottom.
kappa_f = np.sqrt(phonon_energy * m_t / kin)
M_linear = abs(Xi) * kappa_f / 2
M_direct = abs(optical(K, K + kappa_f / b * X, Y))
assert abs(M_direct / M_linear - 1) < 0.10
ratio = (M_linear / D_L)**2

print(f"lattice constant a = {a:.2f} nm")
print(f"zone unit 2 pi/a = {b:.3f} 1/nm")
print(f"potential: strength {strength} eV, node {node}, edge {edge}")
for x in (3, 4, 8, 11):
    print(f"form factor at (G/b)^2 = {x}: {form_factor(x):.3f} eV")
print(f"number of plane waves = {len(G)}")
print(f"Delta minimum k0 = {zeta:.4f} (2 pi/a)")
print(f"indirect gap = {E_delta - E_valence:.3f} eV")
print(f"L minus Delta energy = {E_L - E_delta:.3f} eV")
print(f"transverse mass m_t = {m_t:.4f} m_e")
print(f"invariants in u: Delta {abs(np.trace(P_delta)):.0f}, "
      f"L {np.trace(P_L):.0f}")
print(f"invariants in kappa*u at Delta: {np.trace(P_linear):.0f}")
print(f"largest |dE/du| on Delta axis = "
      f"{np.abs(delta_slopes).max():.1e} eV/nm")
print(f"D_L, u along [111] = {D_L:.3f} eV/nm")
print(f"|dE/du| at L, u perpendicular = {abs(perp):.1e} eV/nm")
print("test direction u = (1,2,-2)/3, slopes in the L valleys:")
for axis, s, p in zip(valleys.astype(int), shifts, predicted):
    print(f"  valley {axis}: computed {s:.3f}, formula {p:.3f} eV/nm")
print(f"Xi_1 = {Xi:.4f} eV")
print(f"|M| for kappa -> -kappa = {back:.1e} eV/nm")
print(f"largest rigid-displacement element = {rigid:.1e} eV/nm")
print(f"interband element for u_z = {interband:.3f} eV/nm")
print(f"energy to next band at k0 = {gap_next:.3f} eV")
print(f"g-process reduced |q| = {np.linalg.norm(q_g):.4f} (2 pi/a)")
print(f"g-process LO element = {g_LO:.3f} eV/nm")
print(f"g-process LA element = {g_LA:.1e} eV/nm")
print(f"phonon energy = {1000 * phonon_energy:.0f} meV")
print(f"final kappa' after absorption = {kappa_f:.4f} 1/nm")
print(f"first-order Delta element, formula = {M_linear:.4f} eV/nm")
print(f"first-order Delta element, direct = {M_direct:.4f} eV/nm")
print(f"first-order squared ratio, Delta (kappa' on x) over L = {ratio:.3e}")
print("all good")
```

Printed output:

```
lattice constant a = 0.54 nm
zone unit 2 pi/a = 11.636 1/nm
potential: strength 0.7 eV, node 7.2, edge 10.6
form factor at (G/b)^2 = 3: -2.939 eV
form factor at (G/b)^2 = 4: -2.237 eV
form factor at (G/b)^2 = 8: 0.521 eV
form factor at (G/b)^2 = 11: 1.067 eV
number of plane waves = 137
Delta minimum k0 = 0.8509 (2 pi/a)
indirect gap = 0.846 eV
L minus Delta energy = 0.974 eV
transverse mass m_t = 0.1848 m_e
invariants in u: Delta 0, L 1
invariants in kappa*u at Delta: 1
largest |dE/du| on Delta axis = 3.8e-11 eV/nm
D_L, u along [111] = -14.085 eV/nm
|dE/du| at L, u perpendicular = 3.7e-11 eV/nm
test direction u = (1,2,-2)/3, slopes in the L valleys:
  valley [1 1 1]: computed -2.711, formula -2.711 eV/nm
  valley [-1  1  1]: computed -2.711, formula -2.711 eV/nm
  valley [ 1 -1  1]: computed -8.132, formula -8.132 eV/nm
  valley [ 1  1 -1]: computed 13.553, formula 13.553 eV/nm
Xi_1 = 4.3567 eV
|M| for kappa -> -kappa = 2.4e-14 eV/nm
largest rigid-displacement element = 8.5e-15 eV/nm
interband element for u_z = 27.754 eV/nm
energy to next band at k0 = 0.555 eV
g-process reduced |q| = 0.2983 (2 pi/a)
g-process LO element = 25.934 eV/nm
g-process LA element = 7.9e-14 eV/nm
phonon energy = 60 meV
final kappa' after absorption = 0.5395 1/nm
first-order Delta element, formula = 1.1751 eV/nm
first-order Delta element, direct = 1.1531 eV/nm
first-order squared ratio, Delta (kappa' on x) over L = 6.960e-03
all good
```
